# Base resistance and collector capacitance of a transferred-substrate InP HBT from gain data

## 1. Data and task

Model device: an InP heterojunction bipolar transistor of transferred-substrate type. Its collector contact is a stripe of unknown width $W$ on the face opposite the emitter. The small-signal data, at one bias point and 300 K, are made for this exercise and rounded as data are. Pad contributions are taken as removed.

| $f$ (GHz) | $g=-\mathrm{Im}\,h_{21}$ | $U$ (dB) | $X=-\mathrm{Im}(Z_{22}-Z_{21})$ (Ω) |
|---|---|---|---|
| 20 | 10.6 | 28.2 | 5400 |
| 40 | 5.21 | 21.9 | 2610 |
| 60 | 3.47 | 18.3 | 1740 |
| 80 | 2.65 | 16.1 | 1350 |

Standard deviations, rounding included:

- $g$: $s_g$ = 1.5 %
- $U$: $\sigma_{\rm dB}$ = 0.15 dB
- $X$: $s_X$ = 2 %

All twelve errors are independent with zero mean.

**Wanted:** transit frequency $f_T$, maximum oscillation frequency $f_{\max}$, base resistance $R_B$, feedback capacitance $C_{jc}$, stripe width $W$, and their errors.

## 2. Circuit and conventions

- Time factor $e^{j\omega t}$, $\omega=2\pi f$; peak phasors. Port 1 is base–emitter, port 2 collector–emitter. Currents flow into the ports.
- $h_{21}=I_2/I_1$ at $V_2=0$.
- Behind a lumped $R_B$ sits the internal base node. From it, $C_\pi$ goes to the emitter and $C_{jc}$ to the collector. A source $g_m v_\pi$ drives current from collector to emitter.
- Omitted: input and output conductances, emitter and collector resistances, and the phase delay of $g_m$.

Let $C_\Sigma=C_\pi+C_{jc}$ and $y_e=g_m+j\omega C_\pi$. Without $R_B$ the admittance matrix is

$$Y'=\begin{pmatrix} j\omega C_\Sigma & -j\omega C_{jc}\\ g_m-j\omega C_{jc} & j\omega C_{jc}\end{pmatrix},\qquad \det Y'=j\omega C_{jc}\,y_e .$$

Invert it and add $R_B$ in series with port 1:

$$Z_{11}=R_B+\frac1{y_e},\quad Z_{12}=\frac1{y_e},\quad Z_{21}=\frac1{y_e}\Big(1+\frac{jg_m}{\omega C_{jc}}\Big),\quad Z_{22}=\frac{C_\Sigma}{C_{jc}\,y_e}.$$

Two differences isolate single elements:

$$Z_{11}-Z_{12}=R_B,\qquad Z_{22}-Z_{21}=\frac{1}{j\omega C_{jc}} .$$

The current gain is

$$h_{21}=-\frac{Z_{21}}{Z_{22}}=\frac{f_T}{jf}-\frac{C_{jc}}{C_\Sigma},\qquad f_T=\frac{g_m}{2\pi C_\Sigma}.$$

So $-f\,\mathrm{Im}\,h_{21}=f_T$ at each frequency. The real term $-C_{jc}/C_\Sigma$ does not enter $g$.

## 3. Unilateral gain

Mason's unilateral gain is

$$U=\frac{|Z_{21}-Z_{12}|^2}{4\Delta_R},\qquad \Delta_R=\mathrm{Re}Z_{11}\,\mathrm{Re}Z_{22}-\mathrm{Re}Z_{12}\,\mathrm{Re}Z_{21}.$$

**Step 1: denominator.** The real parts are

$$\mathrm{Re}\frac1{y_e}=\frac{g_m}{|y_e|^2},\qquad \mathrm{Re}Z_{22}=\mathrm{Re}Z_{21}=\frac{g_mC_\Sigma}{C_{jc}|y_e|^2}.$$

For $R_B=0$ the two products in $\Delta_R$ cancel. What remains comes from $R_B$:

$$\Delta_R=R_B\,\mathrm{Re}Z_{22}=\frac{R_B\,g_mC_\Sigma}{C_{jc}|y_e|^2}.$$

**Step 2: numerator.**

$$|Z_{21}-Z_{12}|^2=\frac{g_m^2}{\omega^2C_{jc}^2|y_e|^2}.$$

**Step 3: quotient.** The factor $|y_e|^2$ cancels:

$$U=\frac{g_m}{4\omega^2R_BC_\Sigma C_{jc}}=\frac{f_T}{8\pi R_BC_{jc}f^2}.$$

Setting $U=1$ gives

$$\boxed{f_{\max}=\sqrt{\frac{f_T}{8\pi R_BC_{jc}}}},\qquad U=\frac{f_{\max}^2}{f^2}.$$

No low-frequency expansion was made; the premises are those of section 2.

**Why $U=1$ limits oscillation.** The two-port absorbs the power $\tfrac12 I^\dagger H I$ with $H=\tfrac12(Z+Z^\dagger)$. Since

$$|Z_{12}+Z_{21}^*|^2=|Z_{21}-Z_{12}|^2+4\,\mathrm{Re}Z_{12}\,\mathrm{Re}Z_{21},$$

the determinant is

$$\det H=\Delta_R\,(1-U).$$

Here $\Delta_R>0$ and $H_{11}=\mathrm{Re}Z_{11}>0$. For $f>f_{\max}$, $H$ is positive definite: each nonzero pair of port currents costs power, so no passive termination sustains a sinusoidal oscillation. For $f<f_{\max}$, $\det H<0$, and some pair of port currents draws net power from the device.

## 4. Inversion

At one frequency, with $U$ as a power ratio:

$$f_T=fg,\qquad f_{\max}=f\sqrt U,\qquad C_{jc}=\frac1{2\pi fX}.$$

Insert these into $R_B=f_T/(8\pi C_{jc}f_{\max}^2)$:

$$\boxed{R_B=\frac{gX}{4U}}$$

The frequency drops out. The data $g$ and $U$ alone fix $f_T$ and the product $R_BC_{jc}$; $X$ splits the product.

Point by point:

| $f$ (GHz) | $fg$ (GHz) | $f\sqrt U$ (GHz) | $1/(2\pi fX)$ (fF) | $gX/4U$ (Ω) |
|---|---|---|---|---|
| 20 | 212 | 514 | 1.47 | 21.7 |
| 40 | 208 | 498 | 1.52 | 21.9 |
| 60 | 208 | 493 | 1.52 | 22.3 |
| 80 | 212 | 511 | 1.47 | 22.0 |

Within a column the relative errors have equal size. Least squares in the logarithms then gives the mean logarithm, which is the geometric mean of the column:

- $f_T$ = 210 GHz
- $f_{\max}$ = 504 GHz
- $C_{jc}$ = 1.50 fF
- $R_B$ = 22.0 Ω

The transconductance has dropped out. For an assumed $g_m$ of 0.1 Ω⁻¹, $C_\Sigma=g_m/(2\pi f_T)$ is 75.7 fF. The impedance matrix with these elements returns $U=1$ at the inferred $f_{\max}$.

## 5. Random errors

Work with logarithms; to first order $\delta\ln p=\delta p/p$. The decibel error converts as

$$s_U=\frac{\ln10}{10}\,\sigma_{\rm dB},$$

which is 3.45 %. Let $\bar\delta_g,\bar\delta_U,\bar\delta_X$ be the column means of the relative errors, with $n=4$ points. Then

$$\begin{aligned}
\delta\ln f_T&=\bar\delta_g, & \delta\ln f_{\max}&=\tfrac12\bar\delta_U,\\
\delta\ln C_{jc}&=-\bar\delta_X, & \delta\ln R_B&=\bar\delta_g-\bar\delta_U+\bar\delta_X .
\end{aligned}$$

The means have variances $s_g^2/n$, $s_U^2/n$, $s_X^2/n$. Hence

$$\frac{\sigma(R_B)}{R_B}=\sqrt{\frac{s_g^2+s_U^2+s_X^2}{n}},\qquad \frac{\sigma(f_{\max})}{f_{\max}}=\frac{s_U}{2\sqrt n}.$$

| Parameter | Value | Standard deviation | Relative (%) |
|---|---|---|---|
| $f_T$ (GHz) | 210 | 1.6 | 0.75 |
| $f_{\max}$ (GHz) | 504 | 4.4 | 0.86 |
| $C_{jc}$ (fF) | 1.50 | 0.015 | 1.0 |
| $R_B$ (Ω) | 22.0 | 0.47 | 2.1 |

The gain $U$ supplies 66 % of the variance of $\ln R_B$, more than $g$ and $X$ together.

**Correlation.** An error in $X$ moves $R_B$ and $C_{jc}$ in opposite directions:

$$\mathrm{cov}(\ln R_B,\ln C_{jc})=-\frac{s_X^2}{n},\qquad \rho=-\frac{s_X}{\sqrt{s_g^2+s_U^2+s_X^2}}.$$

Here $\rho$ = −0.47. In the product the $X$ error cancels:

$$\sigma^2\big(\ln(R_BC_{jc})\big)=\frac{s_g^2+s_U^2}{n}.$$

The product is 32.9 fs with a relative error of 1.9 %. Adding the two tabulated errors in quadrature, as if uncorrelated, would give 2.4 %.

## 6. Common errors

An error shared by all points does not average out.

- **Gain offset.** If each $U$ reads too high by $d$ decibels, $R_B$ comes out multiplied by $10^{-d/10}$ and $f_{\max}$ by $10^{d/20}$. For an assumed $d$ of 0.2 dB, $R_B$ is low by 4.5 %. This exceeds its random error.
- **Frequency scale.** If each stated $f$ is too high by a factor $1+\epsilon$, so are $f_T$ and $f_{\max}$. $C_{jc}$ is too low by the same factor. $R_B=gX/4U$ is unchanged.

## 7. What the fixed slope contributes

The result $f_{\max}$ lies a factor 6.3 above the highest data frequency. The law $U\propto f^{-2}$ carries the extrapolation. To see how much, free the exponent:

$$\ln U=a-m(\ell-\bar\ell),\qquad \ell=\ln f,\qquad S=\sum_i(\ell_i-\bar\ell)^2 .$$

In this centred form the errors of $a$ and $m$ are uncorrelated, with variances $s_U^2/n$ and $s_U^2/S$. The crossing $\ln U=0$ shifts by

$$\delta\ln f_{\max}=\frac{\delta a-(\ln f_{\max}-\bar\ell)\,\delta m}{m}.$$

Evaluated at $m=2$ and at the crossing found above,

$$\frac{\sigma(f_{\max})}{f_{\max}}=\frac{s_U}{2}\sqrt{\frac1n+\frac{(\ln f_{\max}-\bar\ell)^2}{S}} .$$

This is 4.1 %, against 0.86 % with the exponent fixed. The smaller error rests on the circuit of section 2 holding up to $f_{\max}$.

## 8. Consistency

**Scatter.** Sum the squared deviations of the twelve data from the fitted laws, each divided by its variance. Each column has one fitted parameter, so the mean of this sum over repeated data sets is $3(n-1)=9$. The data give 8.2, which is below that mean. The scatter gives no reason to enlarge the stated errors.

**A datum held back.** The same made-up data set contains the average of $\mathrm{Re}(Z_{11}-Z_{12})$ over the four frequencies: 22.4 Ω with a standard deviation of 0.5 Ω, independent of the other errors. The circuit equates it to $R_B$. It differs from the inferred $R_B$ by 0.63 combined standard deviations, so the two agree.

## 9. Capacitance outside the base resistance

Let a capacitance $C_x$ join the external base terminal to the collector. Does the agreement just found exclude it?

**Gain.** Let $Y=Z^{-1}$ include $R_B$. From $Y+Y^\dagger=Y(Z+Z^\dagger)Y^\dagger$, the determinant of the Hermitian part scales by $|\det Y|^2$ between the two forms. So does $|Z_{21}-Z_{12}|^2$, and hence $\Delta_R$. Mason's formula therefore keeps its form in $Y$. Now $C_x$ adds

$$j\omega C_x\begin{pmatrix}1&-1\\-1&1\end{pmatrix}$$

to $Y$. It changes neither a real part nor $Y_{21}-Y_{12}$. So $U$ and $f_{\max}$ stay the same, and the $C_{jc}$ in the boxed formula for $f_{\max}$ is the capacitance behind $R_B$.

**Collector arm.** Use $Y_{11}+Y_{21}=(Z_{22}-Z_{21})\det Y$ and $Y_{22}+Y_{12}=(Z_{11}-Z_{12})\det Y$. With $C_x$ present, marked by a tilde,

$$\frac1{\tilde Z_{22}-\tilde Z_{21}}=j\omega(C_{jc}+C_x)-\omega^2R_BC_{jc}C_x,$$

$$\tilde Z_{11}-\tilde Z_{12}=\frac{R_BC_{jc}}{C_{jc}+C_x+j\omega R_BC_{jc}C_x}.$$

**Apparent parameters as $f\to0$.** The reactance $X$ yields the sum $C_{jc}+C_x$. The current gain yields $g_m/[2\pi(C_\Sigma+C_x)]$. The inversion of section 4 then returns

$$R_B^{\rm app}=R_B\,\frac{C_{jc}}{C_{jc}+C_x}\,\frac{C_\Sigma}{C_\Sigma+C_x},$$

while the held-back datum returns $R_BC_{jc}/(C_{jc}+C_x)$. The two share the first factor. Their ratio is $1+C_x/C_\Sigma$.

**Size in the model.** Assume that 0.3 fF of the inferred capacitance is $C_x$, and keep the assumed $g_m$. In the low-frequency limit:

- $C_{jc}$ becomes 1.20 fF.
- $R_B$ becomes 27.6 Ω instead of 22.0 Ω.
- The two determinations of $R_B$ differ by 0.40 %, less than the random error of $R_B$.

So the agreement in section 8 does not exclude $C_x$. A sign of it is the negative conductance $-\omega^2R_BC_{jc}C_x$ of the collector arm, which vanishes for $C_x=0$. Without that datum, the results for $R_B$ and $C_{jc}$ rest on the premise $C_x=0$.

## 10. Stripe width

Take the collector as a fully depleted InP layer of thickness $T_c$ under a stripe of length $L$. With a uniform field and no fringing,

$$C_{jc}=\frac{\varepsilon_r\varepsilon_0WL}{T_c}\quad\Rightarrow\quad W=\frac{C_{jc}T_c}{\varepsilon_r\varepsilon_0L}.$$

Inputs:

- $\varepsilon_r$ = 12.34 (InP, static, 300 K; compiled value, Rakita 2019)
- $T_c$ = 200 nm with a standard deviation $s_T$ of 3 %, given for the exercise
- $L$ = 6 µm, given and taken as free of error

With $C_x=0$ the width is $W$ = 0.457 µm. The errors of $C_{jc}$ and $T_c$ are independent, and $\varepsilon_r$ is taken as free of error, so

$$\frac{\sigma(W)}{W}=\sqrt{\frac{s_X^2}{n}+s_T^2},$$

which is 3.2 %, or 0.014 µm. The thickness contributes more than the reactance data; repeating the radio-frequency measurement cannot bring the relative error of $W$ below $s_T$.